# Backward Brillouin shift in bulk silicon at 1550 nm: test program

```python
# Result under test: backward Brillouin shift f_B = 2 n v / lam in bulk silicon.
# n: refractive index, v: longitudinal sound speed along [100],
# lam: vacuum wavelength, q: sound wavevector, n_g: optical group index.
# Recoil-corrected shift: f_B/(1 + n_g v/c) Stokes, f_B/(1 - n_g v/c) anti-Stokes.
import numpy as np
from scipy.constants import c, h, e
from scipy.integrate import trapezoid
from scipy.optimize import brentq, minimize_scalar

n, v, lam = 3.48, 8430.0, 1550e-9
k = 2 * np.pi * n / lam
q = 2 * k
f_B = 2 * n * v / lam
print(f"vacuum wavelength: {lam*1e9:.0f} nm")
print(f"refractive index: {n:.2f}")
print(f"sound speed [100]: {v:.0f} m/s")
print(f"optical wavevector in silicon: {k*1e-6:.3f} rad/um")
print(f"sound wavevector: {q*1e-6:.3f} rad/um")
print(f"sound wavelength: {2*np.pi/q*1e9:.1f} nm")
print(f"Brillouin shift: {f_B*1e-9:.2f} GHz")
print(f"shift if index is wrongly left out: {f_B/n*1e-9:.2f} GHz")
print(f"optical frequency: {c/lam*1e-12:.2f} THz")
print(f"phonon energy: {h*f_B/e*1e3:.4f} meV")
print(f"optical wavelength change: {lam**2*f_B/c*1e9:.4f} nm")
assert abs(f_B - 38e9) < 0.5e9

# Moving grating, summed over depth with retarded emission times.
# Scaled units: optical k = 1, optical frequency = 1, light speed in medium = 1.
depth = np.linspace(0.0, 600.0, 12001)


def returned_field(grating_q, speed, time):
    emitted = time - depth
    grating = 2 * np.cos(grating_q * (depth - speed * emitted))
    return trapezoid(grating * np.exp(1j * (depth - emitted)), depth)


for speed, name in [(0.05, "receding"), (-0.05, "approaching")]:
    trial = np.linspace(1.7, 2.3, 241)
    power = [abs(returned_field(s, speed, 0.0)) for s in trial]
    guess = trial[int(np.argmax(power))]
    best = minimize_scalar(lambda s: -abs(returned_field(s, speed, 0.0)),
                           bounds=(guess - 0.0025, guess + 0.0025),
                           method="bounded", options={"xatol": 1e-8}).x
    times = np.arange(0.0, 100.0, 0.5)
    field = np.array([returned_field(best, speed, t) for t in times])
    freq = -np.polyfit(times, np.unwrap(np.angle(field)), 1)[0]
    law_q, law_drop = 2 / (1 + speed), 2 * speed / (1 + speed)
    print(f"scaled grating, {name}, speed/light speed: {speed:.2f}")
    print(f"  best q/k: summed {best:.5f}, law {law_q:.5f}")
    print(f"  frequency drop/optical: summed {1-freq:.5f}, law {law_drop:.5f}")
    assert abs(best - law_q) < 1e-4
    assert abs((1 - freq) - law_drop) < 1e-4

# Exact conservation laws with an index linear in frequency (rough n_g).
n_g = 3.6
w0 = 2 * np.pi * c / lam


def wavevector(w):
    return (n + (n_g - n) * (w - w0) / w0) * w / c


print(f"group index (rough): {n_g:.1f}")
for sign, name in [(1, "Stokes"), (-1, "anti-Stokes")]:
    def mismatch(x):
        W = 2 * np.pi * f_B * x
        return x - v * (wavevector(w0) + wavevector(w0 - sign * W)) / (
            2 * np.pi * f_B)
    root = brentq(mismatch, 0.5, 1.5, xtol=1e-14, rtol=1e-14)
    assert abs(root - 1 / (1 + sign * n_g * v / c)) < 2e-9
    print(f"recoil correction, {name}: {(root-1)*f_B*1e-6:+.2f} MHz")


def cubic_tensor(a11, a12, a44):
    d = np.eye(3)
    t = a12 * np.einsum("ij,kl->ijkl", d, d)
    t += a44 * (np.einsum("ik,jl->ijkl", d, d) + np.einsum("il,jk->ijkl", d, d))
    for i in range(3):
        t[i, i, i, i] += a11 - a12 - 2 * a44
    return t


# Elastic anisotropy: C11 follows from the given speed, the rest are rough.
rho, C12, C44 = 2330.0, 64e9, 80e9
C11 = rho * v**2
stiffness = cubic_tensor(C11, C12, C44)


def fastest_speed(direction):
    u = np.array(direction, float)
    u /= np.linalg.norm(u)
    matrix = np.einsum("ijkl,j,l->ik", stiffness, u, u)
    return np.sqrt(np.linalg.eigvalsh(matrix)[-1] / rho)


print(f"density (rough): {rho:.0f} kg/m3")
print(f"C11 from speed: {C11*1e-9:.1f} GPa")
print(f"C12, C44 (rough): {C12*1e-9:.0f}, {C44*1e-9:.0f} GPa")
closed = {(1, 0, 0): C11, (1, 1, 0): (C11 + C12 + 2 * C44) / 2,
          (1, 1, 1): (C11 + 2 * C12 + 4 * C44) / 3}
for axis, modulus in closed.items():
    s = fastest_speed(axis)
    assert abs(s / np.sqrt(modulus / rho) - 1) < 1e-10
    label = "".join(map(str, axis))
    print(f"[{label}] speed: {s:.0f} m/s, shift: {2*n*s/lam*1e-9:.2f} GHz")

# Photoelastic coupling between polarizations transverse to the beam.
p11, p12, p44 = -0.09, 0.017, -0.05
photoelastic = cubic_tensor(p11, p12, p44)


def coupling(beam, displacement, pol_a, pol_b):
    b, u, a1, a2 = [np.array(x, float) / np.linalg.norm(x)
                    for x in (beam, displacement, pol_a, pol_b)]
    strain = (np.outer(b, u) + np.outer(u, b)) / 2
    return a1 @ np.einsum("ijkl,kl->ij", photoelastic, strain) @ a2


X, Y, Z = np.eye(3)
trans = max(abs(coupling(X, u, a, b))
            for u in (Y, Z) for a in (Y, Z) for b in (Y, Z))
longi = coupling(X, X, Y, Y)
trans111 = abs(coupling((1, 1, 1), (1, -1, 0), (1, -1, 0), (1, 1, -2)))
assert trans < 1e-14 and abs(longi - p12) < 1e-14 and trans111 > 1e-4
print(f"p11, p12, p44 (rough): {p11:.2f}, {p12:.3f}, {p44:.2f}")
print(f"[100] coupling per strain, longitudinal: {longi:.3f}")
print(f"[100] coupling per strain, transverse: {trans:.3f}")
print(f"[111] coupling per strain, transverse: {trans111:.4f}")

# Atomic discreteness: ring of masses tests v q (1 - (q d)^2/24).
N = 60
ring = 2 * np.eye(N) - np.roll(np.eye(N), 1, 0) - np.roll(np.eye(N), -1, 0)
w_ring = np.sqrt(np.linalg.eigvalsh(ring)[1])
q_ring = 2 * np.pi / N
assert abs(w_ring / (q_ring * (1 - q_ring**2 / 24)) - 1) < 1e-6
spacing = 0.543e-9 / 4
print(f"atomic plane spacing (rough): {spacing*1e9:.3f} nm")
print(f"lattice correction, nearest-neighbour chain model: {-f_B*(q*spacing)**2/24*1e-3:.0f} kHz")

# Rounding of the inputs, by half a unit of the last given digit.
print(f"index rounding 0.005: {2*0.005*v/lam*1e-6:.0f} MHz")
print(f"speed rounding 5 m/s: {2*n*5/lam*1e-6:.0f} MHz")

# Warming by 10 K with rough coefficients of index and C11.
warming, dn_dT, dlnC_dT = 10.0, 1.8e-4, -8e-5
by_index = 2 * (n + dn_dT * warming) * v / lam - f_B
by_sound = 2 * n * np.sqrt(C11 * (1 + dlnC_dT * warming) / rho) / lam - f_B
print(f"rough dn/dT: {dn_dT:.1e} /K, dlnC11/dT: {dlnC_dT:.0e} /K")
print(f"warming {warming:.0f} K, through index: {by_index*1e-6:+.0f} MHz")
print(f"warming {warming:.0f} K, through stiffness: {by_sound*1e-6:+.0f} MHz")

# Light collected slightly off the exact backward direction.
aperture = 0.1
delta = np.arcsin(aperture / n)
q_vec = k * (np.array([1.0, 0, 0]) - np.array([-np.cos(delta), np.sin(delta), 0]))
q_len = np.linalg.norm(q_vec)
assert abs(q_len / (2 * k * np.cos(delta / 2)) - 1) < 1e-12
geometry = v * q_len / (2 * np.pi) - f_B
both = fastest_speed(q_vec) * q_len / (2 * np.pi) - f_B
print(f"numerical aperture: {aperture:.1f}, inner angle: {np.degrees(delta):.2f} deg")
print(f"edge-ray change, geometry only: {geometry*1e-6:+.2f} MHz")
print(f"edge-ray change, with sound tilt: {both*1e-6:+.2f} MHz")

quality = 1000.0
print(f"assumed acoustic quality factor: {quality:.0f}")
print(f"linewidth: {f_B/quality*1e-6:.0f} MHz")
print("done: every assertion held")
```

Output:

```
vacuum wavelength: 1550 nm
refractive index: 3.48
sound speed [100]: 8430 m/s
optical wavevector in silicon: 14.107 rad/um
sound wavevector: 28.214 rad/um
sound wavelength: 222.7 nm
Brillouin shift: 37.85 GHz
shift if index is wrongly left out: 10.88 GHz
optical frequency: 193.41 THz
phonon energy: 0.1565 meV
optical wavelength change: 0.3034 nm
scaled grating, receding, speed/light speed: 0.05
  best q/k: summed 1.90477, law 1.90476
  frequency drop/optical: summed 0.09524, law 0.09524
scaled grating, approaching, speed/light speed: -0.05
  best q/k: summed 2.10527, law 2.10526
  frequency drop/optical: summed -0.10526, law -0.10526
group index (rough): 3.6
recoil correction, Stokes: -3.83 MHz
recoil correction, anti-Stokes: +3.83 MHz
density (rough): 2330 kg/m3
C11 from speed: 165.6 GPa
C12, C44 (rough): 64, 80 GPa
[100] speed: 8430 m/s, shift: 37.85 GHz
[110] speed: 9143 m/s, shift: 41.06 GHz
[111] speed: 9369 m/s, shift: 42.07 GHz
p11, p12, p44 (rough): -0.09, 0.017, -0.05
[100] coupling per strain, longitudinal: 0.017
[100] coupling per strain, transverse: 0.000
[111] coupling per strain, transverse: 0.0016
atomic plane spacing (rough): 0.136 nm
lattice correction, nearest-neighbour chain model: -23 kHz
index rounding 0.005: 54 MHz
speed rounding 5 m/s: 22 MHz
rough dn/dT: 1.8e-04 /K, dlnC11/dT: -8e-05 /K
warming 10 K, through index: +20 MHz
warming 10 K, through stiffness: -15 MHz
numerical aperture: 0.1, inner angle: 1.65 deg
edge-ray change, geometry only: -3.91 MHz
edge-ray change, with sound tilt: -0.21 MHz
assumed acoustic quality factor: 1000
linewidth: 38 MHz
done: every assertion held
```
